# Spurious RPA correlation energy of one electron and its removal: verification in Python

```python
"""Spurious RPA correlation energy of one electron in a two-level model.

Result under test: E_c = (Omega - gap - K)/2, Omega = sqrt(gap^2 + 2 K gap),
and its removal by the exchange kernel -e^2/|r-r'|.
gap : energy difference of the empty and the occupied orbital
K   : Coulomb self-repulsion of the product of the two orbitals
s   : fraction of the Coulomb kernel left after adding -(1-s) e^2/|r-r'|
lam : coupling strength; u : imaginary frequency
The example is H2+ in a minimal basis; internal units are atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]


def make_ion(distance, basis):
    return gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]],
                 unit="Bohr", basis=basis, charge=1, spin=1, verbose=0)


def core_matrices(mol):
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return h, mol.intor("int1e_ovlp"), mol.intor("int2e")


def two_level(distance):
    """Gap, orbital integrals, overlap, atomic integrals, lower energy."""
    h, overlap, eri = core_matrices(make_ion(distance, "sto-3g"))
    S = overlap[0, 1]
    C = np.array([[1, 1], [1, -1]]) / np.sqrt([2 * (1 + S), 2 * (1 - S)])
    energies = np.diag(C.T @ h @ C)
    g = np.einsum("ijkl,ip,jq,kr,ls->pqrs", eri, C, C, C, C, optimize=True)
    return (energies[1] - energies[0], g, S, eri[0, 0, 0, 0],
            eri[0, 0, 1, 1], energies[0])


def closed_form(gap, K, s=1.0):
    return (np.sqrt(gap**2 + 2 * s * K * gap) - gap) / (2 * s) - K / 2


def nodes(n_u, n_lam, scale):
    x, w = np.polynomial.legendre.leggauss(n_u)
    u, wu = scale * (1 + x) / (1 - x), 2 * scale * w / (1 - x)**2
    y, v = np.polynomial.legendre.leggauss(n_lam)
    return u, wu, (y + 1) / 2, v / 2


def connection_energy(gaps, coupling, s, scale):
    """Adiabatic-connection double integral with a matrix Dyson equation."""
    u, wu, lam, wl = nodes(60, 12, scale)
    one, total = np.eye(len(gaps)), 0.0
    for uk, wk in zip(u, wu):
        chi0 = np.diag(-2 * gaps / (gaps**2 + uk**2))
        for lk, vk in zip(lam, wl):
            chi = np.linalg.solve(one - lk * s * chi0 @ coupling, chi0)
            total += wk * vk * np.trace(coupling @ (chi - chi0))
    return -total / (2 * np.pi)


gap, g, S, U_aa, U_ab, e_low = two_level(2.0)
K = g[0, 1, 0, 1]
Omega = np.sqrt(gap**2 + 2 * K * gap)
E_rpa = closed_form(gap, K)

# The symmetry orbitals solve the one-electron problem.
ion = make_ion(2.0, "sto-3g")
h_ao, s_ao, _ = core_matrices(ion)
levels = eigh(h_ao, s_ao, eigvals_only=True)
assert np.allclose(levels, [e_low, e_low + gap], atol=1e-10)

# Hartree-Fock leaves no electron-electron energy: true correlation is zero.
hf = scf.UHF(ion)
hf.conv_tol = 1e-11
E_hf = hf.kernel() - ion.energy_nuc()
assert hf.converged and abs(E_hf - levels[0]) < 1e-8

# K from atomic integrals and from a positive Fourier-space integral.
K_atomic = (U_aa - U_ab) / (2 * (1 - S**2))
atom = gto.M(atom="H 0 0 0", basis="sto-3g", spin=1, verbose=0)
x, w = np.polynomial.legendre.leggauss(500)
r, wr = 6 * (x + 1), 6 * w
k, wk = 15 * (x + 1), 15 * w
points = np.column_stack([0 * r, 0 * r, r])
density = atom.eval_gto("GTOval", points)[:, 0]**2
form = np.sinc(np.outer(k, r) / np.pi) @ (4 * np.pi * wr * r**2 * density)
K_fourier = (np.sum(wk * form**2 * (1 - np.sinc(2.0 * k / np.pi)))
             / (np.pi * (1 - S**2)))
assert abs(K_atomic - K) < 1e-10
assert abs(K_fourier - K) < 1e-6

# Fock exchange energy of one electron in a superposition, expanded about the
# ground state with potential -v_H and kernel -1/|r-r'|.
G_hartree = g.reshape(4, 4)
G_exchange = g.transpose(0, 2, 1, 3).reshape(4, 4)
D0 = np.array([1.0, 0, 0, 0])
orbital = np.array([np.cos(0.3), np.sin(0.3)])
D = np.outer(orbital, orbital).ravel()
dD = D - D0
exchange_direct = -0.5 * D @ G_exchange @ D
exchange_expanded = (-0.5 * D0 @ G_exchange @ D0 - D0 @ G_hartree @ dD
                     - 0.5 * dD @ G_hartree @ dD)
assert abs(exchange_direct - exchange_expanded) < 1e-10


def propagated_response(u, lam, with_exchange):
    """Response to a field growing as exp(u t), from the time evolution."""
    field = 1e-4
    if with_exchange:
        feedback, frozen = G_hartree - G_exchange, np.zeros(4)
    else:
        feedback, frozen = G_hartree, G_hartree @ D0

    def rate(t, c):
        dens = np.outer(c, c.conj()).ravel()
        H = (lam * (feedback @ dens - frozen)).reshape(2, 2)
        drive = field * np.exp(u * t)
        return -1j * (H @ c + np.array([drive * c[1],
                                       drive * c[0] + gap * c[1]]))

    run = solve_ivp(rate, (-16 / u, 0), np.array([1, 0], complex),
                    method="DOP853", rtol=1e-9, atol=1e-13)
    assert run.success
    c = run.y[:, -1]
    return 2 * (c[0].conjugate() * c[1]).real / field


def chi_formula(u, lam):
    return -2 * gap / (gap**2 + 2 * lam * K * gap + u**2)


# Response at one frequency, full coupling.
u_test = 0.5
chi_hartree = propagated_response(u_test, 1.0, False)
chi_exchange = propagated_response(u_test, 1.0, True)
assert abs(chi_hartree / chi_formula(u_test, 1.0) - 1) < 1e-4
assert abs(chi_exchange / chi_formula(u_test, 0.0) - 1) < 1e-4

# Correlation energies built from propagated responses.
u_grid, w_u, lam_grid, w_lam = nodes(8, 3, np.sqrt(gap * Omega))
E_time = {False: 0.0, True: 0.0}
for with_exchange in E_time:
    for uk, wk_u in zip(u_grid, w_u):
        for lk, wk_l in zip(lam_grid, w_lam):
            change = (propagated_response(uk, lk, with_exchange)
                      - chi_formula(uk, 0.0))
            E_time[with_exchange] -= wk_u * wk_l * K * change / (2 * np.pi)
# Tolerances cover the short quadratures and the finite driving field.
assert abs(E_time[False] - E_rpa) < 1e-3 * abs(E_rpa)
assert abs(E_time[True]) < 1e-3 * abs(E_rpa)

# Partial kernels: double integral against the closed form.
fractions = [1.0, 0.5, 0.1, 0.01]
partial = []
for s in fractions:
    value = connection_energy(np.array([gap]), np.array([[K]]), s, gap)
    assert abs(value - closed_form(gap, K, s)) < 1e-8
    partial.append(value)
assert abs(partial[-1] / (-0.01 * K**2 / (4 * gap)) - 1) < 0.03
weak = connection_energy(np.array([gap]), np.array([[0.01 * gap]]), 1.0, gap)
assert abs(weak / (-(0.01 * gap)**2 / (4 * gap)) - 1) < 0.03

# Stretching the ion closes the gap.
stretched = []
for R in (2.0, 4.0, 8.0, 16.0):
    gap_R, g_R = two_level(R)[:2]
    K_R = g_R[0, 1, 0, 1]
    stretched.append((R, gap_R, K_R, closed_form(gap_R, K_R)))
    assert gap_R > 0 and stretched[-1][3] < 0
R, gap_R, K_R, E_R = stretched[-1]
assert abs(E_R / (-K_R / 2) - 1) < 1e-3
assert abs(K_R - (U_aa - 1 / R) / 2) < 1e-4

# Many empty levels: double integral against the sum over RPA frequencies.
h_big, s_big, eri_big = core_matrices(make_ion(2.0, "cc-pvtz"))
e_big, C_big = eigh(h_big, s_big)
gaps = e_big[1:] - e_big[0]
half = np.einsum("ijkl,i,k->jl", eri_big, C_big[:, 0], C_big[:, 0],
                 optimize=True)
K_big = C_big[:, 1:].T @ half @ C_big[:, 1:]
root = np.sqrt(gaps)
squares = np.linalg.eigvalsh(np.diag(gaps**2)
                             + 2 * root[:, None] * K_big * root)
E_big = 0.5 * (np.sum(np.sqrt(squares)) - np.sum(gaps) - np.trace(K_big))
E_big_integral = connection_energy(gaps, K_big, 1.0, 1.0)
assert abs(E_big - E_big_integral) < 1e-6

print("H2+, STO-3G, two levels, distance = 2.0 bohr")
print(f"overlap S of atomic functions = {S:.5f} (no unit)")
print(f"(aa|aa) = {U_aa * EV:.4f} eV")
print(f"(aa|bb) = {U_ab * EV:.4f} eV")
print(f"lower orbital energy = {e_low * EV:.4f} eV")
print(f"Hartree-Fock electronic energy = {E_hf * EV:.4f} eV")
print(f"gap = {gap * EV:.4f} eV")
print(f"K from orbital integrals = {K * EV:.4f} eV")
print(f"K from Fourier quadrature = {K_fourier * EV:.4f} eV")
print(f"RPA excitation energy Omega = {Omega * EV:.4f} eV")
print(f"RPA correlation energy, closed form = {E_rpa * EV:.4f} eV")
print(f"the same in hartree = {E_rpa:.6f} hartree")
print(f"second-order estimate -K^2/(4 gap) = {-K**2/(4*gap)*EV:.4f} eV")
print(f"small-gap bound -K/2 = {-K / 2 * EV:.4f} eV")
print("Responses from time propagation, full coupling")
print(f"hbar*u = {u_test * EV:.4f} eV")
print(f"Hartree only: {chi_hartree / EV:.6f} 1/eV")
print(f"RPA formula: {chi_formula(u_test, 1.0) / EV:.6f} 1/eV")
print(f"Hartree and exchange: {chi_exchange / EV:.6f} 1/eV")
print(f"bare formula: {chi_formula(u_test, 0.0) / EV:.6f} 1/eV")
print("Correlation energies from time propagation")
print(f"Hartree only: {E_time[False] * EV:.4f} eV")
print(f"Hartree and exchange: {E_time[True] * EV:.1e} eV")
print("Remaining kernel fraction s and correlation energy")
for s, value in zip(fractions, partial):
    print(f"s = {s:.2f}: E_c = {value * EV:.5f} eV")
print("Stretched ion, STO-3G")
for R, gap_R, K_R, E_R in stretched:
    print(f"R = {R:.0f} bohr: gap = {gap_R * EV:.3e} eV, "
          f"K = {K_R * EV:.4f} eV, E_c = {E_R * EV:.4f} eV")
print(f"limit -(aa|aa)/4 at infinite R = {-U_aa / 4 * EV:.4f} eV")
print("H2+, cc-pVTZ, distance = 2.0 bohr")
print(f"number of empty levels = {len(gaps)}")
print(f"RPA correlation energy = {E_big * EV:.4f} eV")
print(f"the same in hartree = {E_big:.6f} hartree")
print(f"minimal-basis value relative to this = {100 * E_rpa / E_big:.1f} percent")
print("every check passed")
```

Printed output:

```
H2+, STO-3G, two levels, distance = 2.0 bohr
overlap S of atomic functions = 0.46278 (no unit)
(aa|aa) = 21.0781 eV
(aa|bb) = 12.5023 eV
lower orbital energy = -29.4616 eV
Hartree-Fock electronic energy = -29.4616 eV
gap = 13.0002 eV
K from orbital integrals = 5.4565 eV
K from Fourier quadrature = 5.4565 eV
RPA excitation energy Omega = 17.6317 eV
RPA correlation energy, closed form = -0.4125 eV
the same in hartree = -0.015159 hartree
second-order estimate -K^2/(4 gap) = -0.5726 eV
small-gap bound -K/2 = -2.7282 eV
Responses from time propagation, full coupling
hbar*u = 13.6057 eV
Hartree only: -0.052421 1/eV
RPA formula: -0.052421 1/eV
Hartree and exchange: -0.073423 1/eV
bare formula: -0.073423 1/eV
Correlation energies from time propagation
Hartree only: -0.4125 eV
Hartree and exchange: -3.5e-07 eV
Remaining kernel fraction s and correlation energy
s = 1.00: E_c = -0.41251 eV
s = 0.50: E_c = -0.23843 eV
s = 0.10: E_c = -0.05497 eV
s = 0.01: E_c = -0.00570 eV
Stretched ion, STO-3G
R = 2 bohr: gap = 1.300e+01 eV, K = 5.4565 eV, E_c = -0.4125 eV
R = 4 bohr: gap = 2.433e+00 eV, K = 7.2145 eV, E_c = -1.6212 eV
R = 8 bohr: gap = 3.552e-02 eV, K = 8.8383 eV, E_c = -4.0404 eV
R = 16 bohr: gap = 1.377e-08 eV, K = 9.6887 eV, E_c = -4.8441 eV
limit -(aa|aa)/4 at infinite R = -5.2695 eV
H2+, cc-pVTZ, distance = 2.0 bohr
number of empty levels = 27
RPA correlation energy = -0.6651 eV
the same in hartree = -0.024441 hartree
minimal-basis value relative to this = 62.0 percent
every check passed
```
